# Free-Energy Conditions for an Oxide to Remain Stable on Silicon: a numerical check

```python
"""Stability of an oxide MO_n in contact with excess silicon.

Result under test: oxide and silicon coexist if and only if
    D + min(0, n*gamma/(2*z)) > 0,   D = (n/2)*G_q + min_s g_s - G_ox,
G_ox, G_q, g_s : formation free energies of MO_n, SiO2, MSi_s (g_0 = 0, metal)
gamma          : free energy of MO_n + z SiO2 -> silicate MSi_zO_(n+2z)
Energies are in kJ/mol of formula units unless a name says otherwise.
The independent road is direct minimization of the total free energy over
the amounts of all phases, subject only to conservation of atoms.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog

R = const.R / 1000.0                       # kJ/(mol K)
EV = const.e * const.N_A / 1000.0          # kJ/mol in one eV per formula unit
rng = np.random.default_rng(7)


def make_phases(n, g_ox, g_q, silicides, silicate=None):
    """List of (name, (M, Si, O) atoms, formation free energy)."""
    phases = [("M", (1, 0, 0), 0.0), ("Si", (0, 1, 0), 0.0),
              ("O2", (0, 0, 2), 0.0), ("SiO2", (0, 1, 2), g_q),
              ("oxide", (1, 0, n), g_ox)]
    phases += [(f"MSi_{s:g}", (1, s, 0), g) for s, g in silicides.items()]
    if silicate is not None:
        z, gamma = silicate
        phases.append(("silicate", (1, z, n + 2 * z), g_ox + z * g_q + gamma))
    return phases


def equilibrium(phases, metal, silicon, oxygen=None, mu_o=0.0):
    """Minimum free energy; oxygen=None means a reservoir at potential mu_o."""
    atoms = np.array([p[1] for p in phases], float).T
    cost = np.array([p[2] for p in phases])
    if oxygen is None:
        cost = cost - mu_o * atoms[2]
        balance, totals = atoms[:2], [metal, silicon]
    else:
        balance, totals = atoms, [metal, silicon, oxygen]
    res = linprog(cost, A_eq=balance, b_eq=totals, method="highs")
    assert res.success
    return res.fun, {p[0]: a for p, a in zip(phases, res.x) if a > 1e-6}


# --- Atom balance and cancellation of the elemental reference energies ---
for _ in range(50):
    n, s, z = rng.uniform(0.5, 3, 3)
    e_m, e_si, e_o2 = rng.uniform(-5000, 5000, 3)
    g_ox, g_q, g_s, gamma = rng.uniform(-900, 0, 4)
    abs_ox = e_m + n / 2 * e_o2 + g_ox
    abs_q = e_si + e_o2 + g_q
    abs_s = e_m + s * e_si + g_s
    abs_silicate = abs_ox + z * abs_q + gamma
    # oxide + a Si -> b MSi_s + c SiO2, unknown a, b, c
    a, b, c = np.linalg.solve([[0, 1, 0], [-1, s, 1], [0, 0, 2]], [1, 0, n])
    d_s = n / 2 * g_q + g_s - g_ox
    assert abs(b * abs_s + c * abs_q - abs_ox - a * e_si - d_s) < 1e-7
    # p oxide + q Si -> silicate + r MSi_s, unknown p, q, r
    p, q, r = np.linalg.solve([[1, 0, -1], [0, 1, -s], [n, 0, 0]],
                              [1, z, n + 2 * z])
    direct = abs_silicate + r * abs_s - p * abs_ox - q * e_si
    assert abs(direct - (gamma + 2 * z / n * d_s)) < 1e-6

# --- Random systems: inequality against full free-energy minimization ---
n_stable = n_unstable = 0
for _ in range(400):
    n = rng.choice([1.0, 1.5, 2.0, 2.5])
    z = rng.choice([0.5, 1.0])
    g_q = rng.uniform(-800, -500)
    sil = {s: rng.uniform(-200, 20) for s in (0.5, 1.0, 2.0)}
    g_min = min(0.0, min(sil.values()))
    g_ox = n / 2 * g_q + g_min - rng.uniform(-60, 60)
    gamma = rng.uniform(-60, 20)
    d = n / 2 * g_q + g_min - g_ox
    # without silicate, excess silicon: energy of the final state as well
    low, _ = equilibrium(make_phases(n, g_ox, g_q, sil), 1, 10, n)
    assert abs(low - (g_ox + min(0.0, d))) < 1e-3
    # with silicate, arbitrary amount of silicon: yes/no criterion
    margin = d + min(0.0, n * gamma / (2 * z))
    if abs(margin) < 1.0:                  # too close to call numerically
        continue
    low, _ = equilibrium(make_phases(n, g_ox, g_q, sil, (z, gamma)),
                         1, rng.uniform(0.2, 10), n)
    assert (low > g_ox - 1e-3) == (margin > 0)
    n_stable += margin > 0
    n_unstable += margin < 0
assert n_stable > 30 and n_unstable > 30

# --- Worked example: round model data, enthalpy kJ/mol, entropy J/(mol K) ---
T0, T = 300.0, 1300.0
SILICA = (-900.0, -180.0)
OXIDES = {"A": (-1110.0, -195.0), "B": (-1080.0, -205.0)}
SILICIDES = {0.5: (-80.0, -4.0), 1.0: (-140.0, -8.0), 2.0: (-170.0, -10.0)}
n, z, gamma = 2.0, 1.0, -15.0


def free(data, temp):
    return data[0] - temp * data[1] / 1000.0


def example(name, temp, silicate=None):
    sil = {s: free(v, temp) for s, v in SILICIDES.items()}
    g_ox, g_q = free(OXIDES[name], temp), free(SILICA, temp)
    d0 = n / 2 * g_q - g_ox
    return g_ox, g_q, sil, d0, d0 + min(sil.values()), make_phases(
        n, g_ox, g_q, sil, silicate)


print(f"random systems tested: {n_stable} stable, {n_unstable} unstable")
print(f"reference and anneal temperatures: {T0:.0f}, {T:.0f} K")
print(f"SiO2 formation: H = {SILICA[0]:.0f} kJ/mol, S = {SILICA[1]:.0f} J/(mol K)")
for name, v in OXIDES.items():
    print(f"oxide {name} formation: H = {v[0]:.0f} kJ/mol, S = {v[1]:.0f} J/(mol K)")
for s, v in SILICIDES.items():
    g = free(v, T)
    print(f"MSi_{s:g}: H = {v[0]:.0f} kJ/mol, S = {v[1]:.0f} J/(mol K); at anneal "
          f"g = {g:.1f} kJ/mol M, {g / (1 + s):.1f} kJ/mol atoms")
print(f"SiO2 free energy at anneal: {free(SILICA, T):.1f} kJ/mol")

for name in OXIDES:
    for temp in (T0, T):
        g_ox, g_q, sil, d0, d, phases = example(name, temp)
        low, amounts = equilibrium(phases, 1, 10, n)
        assert abs(low - g_ox - min(0.0, d)) < 1e-3
        # metal as the only possible reduction product: silicides removed
        low0, _ = equilibrium(make_phases(n, g_ox, g_q, {}), 1, 10, n)
        assert (low0 > g_ox - 1e-3) == (d0 > 0)
        print(f"{name} at {temp:.0f} K: G_ox = {g_ox:.1f}, D_0 = {d0:.1f}, "
              f"D = {d:.1f} kJ/mol")
    print(f"  D at anneal = {d / EV:.3f} eV per metal atom")
    print("  equilibrium of 1 oxide + 10 Si at anneal (mol): "
          + ", ".join(f"{k} {v:.2f}" for k, v in amounts.items()))

# --- Crossing temperature of oxide B ---
dh = n / 2 * SILICA[0] + SILICIDES[2.0][0] - OXIDES["B"][0]
ds = n / 2 * SILICA[1] + SILICIDES[2.0][1] - OXIDES["B"][1]
t_cross = 1000.0 * dh / ds
for shift in (-20.0, 20.0):
    ex = example("B", t_cross + shift)
    low, _ = equilibrium(ex[5], 1, 10, n)
    assert (low > ex[0] - 1e-3) == (shift < 0)
print(f"B reaction: dH = {dh:.1f} kJ/mol, dS = {ds:.1f} J/(mol K), "
      f"T* = {t_cross:.0f} K")

# --- Oxygen window of oxide A, without and with the silicate ---
g_ox, g_q, sil, d0, d, _ = example("A", T)
mu_low = (g_ox - min(sil.values())) / n
for label, silicate in (("no silicate", None), ("with silicate", (z, gamma))):
    mu_high = g_q / 2 + (0.0 if silicate is None else min(0, gamma / (2 * z)))
    phases = example("A", T, silicate)[5]
    for mu, inside in ((mu_low - 0.5, False), (mu_low + 0.5, True),
                       (mu_high - 0.5, True), (mu_high + 0.5, False)):
        low, _ = equilibrium(phases, 1, 10, mu_o=mu)
        assert (low > g_ox - n * mu - 1e-3) == inside
    logs = []
    for mu in (mu_low, mu_high):
        ratio = np.exp(2 * mu / (R * T))
        # ideal-gas work, integral of V dp, from standard pressure to p
        grid = np.geomspace(1.0, ratio, 20001)
        volume = R * T / grid
        work = np.sum(np.diff(grid) * (volume[1:] + volume[:-1]) / 2)
        assert abs(work / (2 * mu) - 1) < 1e-5
        logs.append(np.log10(ratio))
    print(f"A window, {label}: mu_O {mu_low:.2f} to {mu_high:.2f} kJ/mol O, "
          f"width {mu_high - mu_low:.2f}")
    print(f"  log10(p_O2/p0) from {logs[0]:.2f} to {logs[1]:.2f}")

gamma_crit = -2 * z * d / n
for shift in (-1.0, 1.0):
    phases = example("A", T, (z, gamma_crit + shift))[5]
    low, _ = equilibrium(phases, 1, 10, n)
    assert (low > g_ox - 1e-3) == (shift > 0)
full_margin = d + min(0.0, n * gamma / (2 * z))
print(f"silicate: z = {z:.0f}, gamma = {gamma:.1f} kJ/mol, "
      f"critical gamma for A = {gamma_crit:.1f} kJ/mol")
print(f"A full margin with silicate: {full_margin:.1f} kJ/mol "
      f"= {full_margin / EV:.3f} eV per metal atom ending in silicide")

# --- Heat-capacity correction, closed form against quadrature ---
dcp = 5.0 / 1000.0
dh_a = n / 2 * SILICA[0] + SILICIDES[2.0][0] - OXIDES["A"][0]
ds_a = (n / 2 * SILICA[1] + SILICIDES[2.0][1] - OXIDES["A"][1]) / 1000.0
correction = dcp * (T - T0 - T * np.log(T / T0))
enthalpy = dh_a + quad(lambda t: dcp, T0, T)[0]
entropy = ds_a + quad(lambda t: dcp / t, T0, T)[0]
assert abs(enthalpy - T * entropy - (d + correction)) < 1e-8
print(f"A reaction: dH = {dh_a:.1f} kJ/mol, dS = {1000 * ds_a:.1f} J/(mol K)")
print(f"heat capacity change {1000 * dcp:.1f} J/(mol K): correction "
      f"{correction:.2f}, corrected D = {d + correction:.2f} kJ/mol")

# --- Thickness below which interface energy can outweigh the bulk cost ---
sigma, molar_volume = -0.5, 20e-6          # J/m^2, m^3/mol
cost_silicate = (gamma + 2 * z / n * d) / (1 + 2 * z / n)
print(f"interface energy change {sigma:.1f} J/m^2, molar volume "
      f"{molar_volume * 1e6:.0f} cm^3/mol")
for label, cost in (("silicide + silica", d),
                    ("silicide + silicate", cost_silicate)):
    x_lim = -sigma * molar_volume / (1000.0 * cost)
    # count formula units in 1 nm^2 and sum their cost in eV
    units = x_lim * 1e9 / (molar_volume / const.N_A * 1e27)
    sigma_ev_nm2 = sigma / const.e * 1e-18
    assert abs(units * cost / EV + sigma_ev_nm2) < 1e-9
    print(f"A, {label}: cost {cost:.2f} kJ/mol oxide, limit {x_lim * 1e9:.2f} nm")

print("all assertions hold")
```

It prints:

```
random systems tested: 109 stable, 285 unstable
reference and anneal temperatures: 300, 1300 K
SiO2 formation: H = -900 kJ/mol, S = -180 J/(mol K)
oxide A formation: H = -1110 kJ/mol, S = -195 J/(mol K)
oxide B formation: H = -1080 kJ/mol, S = -205 J/(mol K)
MSi_0.5: H = -80 kJ/mol, S = -4 J/(mol K); at anneal g = -74.8 kJ/mol M, -49.9 kJ/mol atoms
MSi_1: H = -140 kJ/mol, S = -8 J/(mol K); at anneal g = -129.6 kJ/mol M, -64.8 kJ/mol atoms
MSi_2: H = -170 kJ/mol, S = -10 J/(mol K); at anneal g = -157.0 kJ/mol M, -52.3 kJ/mol atoms
SiO2 free energy at anneal: -666.0 kJ/mol
A at 300 K: G_ox = -1051.5, D_0 = 205.5, D = 38.5 kJ/mol
A at 1300 K: G_ox = -856.5, D_0 = 190.5, D = 33.5 kJ/mol
  D at anneal = 0.347 eV per metal atom
  equilibrium of 1 oxide + 10 Si at anneal (mol): Si 10.00, oxide 1.00
B at 300 K: G_ox = -1018.5, D_0 = 172.5, D = 5.5 kJ/mol
B at 1300 K: G_ox = -813.5, D_0 = 147.5, D = -9.5 kJ/mol
  D at anneal = -0.098 eV per metal atom
  equilibrium of 1 oxide + 10 Si at anneal (mol): Si 7.00, SiO2 1.00, MSi_2 1.00
B reaction: dH = 10.0 kJ/mol, dS = 15.0 J/(mol K), T* = 667 K
A window, no silicate: mu_O -349.75 to -333.00 kJ/mol O, width 16.75
  log10(p_O2/p0) from -28.11 to -26.76
A window, with silicate: mu_O -349.75 to -340.50 kJ/mol O, width 9.25
  log10(p_O2/p0) from -28.11 to -27.36
silicate: z = 1, gamma = -15.0 kJ/mol, critical gamma for A = -33.5 kJ/mol
A full margin with silicate: 18.5 kJ/mol = 0.192 eV per metal atom ending in silicide
A reaction: dH = 40.0 kJ/mol, dS = 5.0 J/(mol K)
heat capacity change 5.0 J/(mol K): correction -4.53, corrected D = 28.97 kJ/mol
interface energy change -0.5 J/m^2, molar volume 20 cm^3/mol
A, silicide + silica: cost 33.50 kJ/mol oxide, limit 0.30 nm
A, silicide + silicate: cost 9.25 kJ/mol oxide, limit 1.08 nm
all assertions hold
```
